LONGEST WHISKER IN A LARGE LOGNORMAL POPULATION

RESULT

Take N independent whiskers with lognormal lengths L, so that ln(L/1 µm) is normal with mean m and standard deviation s. For large N the characteristic maximum is

    L_N = (1 µm) · exp(m + s z_N)
    z_N = q − [ln(ln N) + ln(4π)]/(2q)
    q = √(2 ln N)

The logarithm of the longest length then follows a Gumbel law with location m + s z_N and scale s/q. Both m and s belong to the natural logarithm. A standard deviation s₁₀ stated for log₁₀(L/1 µm) enters as s = s₁₀ ln 10.

CONVENTIONS

- ln is the natural logarithm and log₁₀ the logarithm to base 10.
- φ(z) = exp(−z²/2)/√(2π) is the standard normal density, Φ(z) its integral from −∞ to z, and Q(z) = 1 − Φ(z) the upper tail.
- The characteristic maximum is the length that one whisker of the population exceeds on average. It differs from the mean of the longest length, which is derived in step 6.

MODEL POPULATION

A tin finish over a nickel underlayer carries N = 5000 whiskers. Their median length is assumed to be 20 µm, and the standard deviation of log₁₀(L/1 µm) is assumed to be s₁₀ = 0.1. A neighbouring conductor is assumed to stand 40 µm away. The finish enters the model through N, the median and s₁₀, and all lengths below are results of this model.

WRONG ATTEMPT (contains an error; its answer is false)

W1. For N = 5000, q = 4.127 and z_N = 3.561.

W2. The median of a lognormal length is (1 µm) · exp(m), so m = ln(20) = 2.996.

W3. The standard deviation of the logarithm is 0.1, so s = 0.1.

W4. The characteristic maximum is (1 µm) · exp(m + s z_N) = 28.6 µm.

W5. The Gumbel scale is s/q = 0.0242. The length that the longest whisker stays below with probability 0.95 is then 30.7 µm.

Wrong conclusion: the longest whisker is about 28.6 µm long, and the gap of 40 µm is safe.

THE SYMPTOM

Count the whiskers that should be longer than the answer. By definition, the count at the characteristic maximum is 1.

The count can be made entirely in base 10, where the data were stated. The wrong answer lies above the median by

    log₁₀(28.6 / 20) = 0.155

Divided by s₁₀ = 0.1, this is 1.55 standard deviations. The expected number of longer whiskers is N Q(1.55) = 305.

A length exceeded by 305 whiskers on average is not the characteristic maximum of the population.

THE FAULTY LINE

The fault is in W3. The number 0.1 is the standard deviation of log₁₀(L/1 µm), while the exponential in W4 needs the standard deviation of ln(L/1 µm). Since

    ln(L/1 µm) = ln 10 · log₁₀(L/1 µm),

every deviation in natural logarithms is ln 10 times the deviation in base 10. W3 should read

    s = s₁₀ ln 10 = 0.230

W1 and W2 stand: z_N depends on N alone, and m was computed with the natural logarithm. W4 and W5 inherit the error.

MENDED DERIVATION

Step 1. Standardise the lengths.

Let z = [ln(L/1 µm) − m]/s. Then z is standard normal. The same z follows from base 10, because numerator and denominator both change by the factor ln 10:

    z = [log₁₀(L/1 µm) − m₁₀]/s₁₀, with m = m₁₀ ln 10 and s = s₁₀ ln 10

Mixing the two bases within one fraction breaks this equality.

Step 2. Define the characteristic maximum.

The expected number of whiskers above z is N Q(z). The characteristic value z* satisfies

    N Q(z*) = 1

Step 3. Find the tail for large z.

Write φ(t) = [t φ(t)]/t and integrate by parts, using the fact that −φ(t) is an antiderivative of t φ(t):

    Q(z) = φ(z)/z − ∫ φ(t)/t² dt, with t from z to ∞

The remaining integral is positive. It is smaller than φ(z)/z³, because 1/t² = t/t³ ≤ t/z³ in the range of integration. Hence Q(z) = [φ(z)/z] · [1 + o(1)] as z → ∞, where o(1) denotes a term that tends to zero.

Step 4. Solve for z*.

Insert this tail in N Q(z*) = 1 and take the natural logarithm:

    z*²/2 + ln z* + ½ ln(2π) = ln N + o(1)

The leading balance gives z*/q → 1, with q² = 2 ln N. Now put z* = q − δ. Since z*²/2 = ln N − qδ + δ²/2, the equation becomes

    qδ − δ²/2 = ln z* + ½ ln(2π) + o(1)

Here δ is of order (ln q)/q, so δ² → 0, and ln z* − ln q → 0. Therefore

    qδ = ln q + ½ ln(2π) + o(1)
       = ½ ln(2 ln N) + ½ ln(2π) + o(1)
       = ½ [ln(ln N) + ln(4π)] + o(1)

Division by q gives the stated z_N, with q(z* − z_N) → 0. Returning to lengths, ln(L_N/1 µm) = m + s z_N.

Step 5. Find the law of the longest whisker.

Shift the threshold by y/q, with y fixed. The tail of step 3 gives

    Q(z* + y/q)/Q(z*) → exp(−y),

because the exponent is −z* y/q − y²/(2q²) and z*/q → 1. Thus N Q(z* + y/q) → exp(−y). Independence of the whiskers then gives

    P(all z ≤ z* + y/q) = [1 − Q(z* + y/q)]^N → exp[−exp(−y)]

This is the standard Gumbel law. Because q(z* − z_N) → 0, z_N may replace z* in the limit. The logarithm of the longest length is therefore m + s z_N + (s/q) y, with y standard Gumbel, and its scale is s/q.

The length not exceeded with probability p follows from exp[−exp(−y)] = p:

    L_p = L_N · exp(s y_p/q), with y_p = −ln(−ln p)

Step 6. Find the mean longest length.

In the Gumbel law, the mean of exp(sy/q) is the integral of exp(sy/q) · exp(−y) · exp[−exp(−y)] over all y. With t = exp(−y) it becomes the integral of t^(−s/q) · exp(−t) from 0 to ∞, which is Γ(1 − s/q) for s < q. The mean longest length in this approximation is

    L_mean = L_N · Γ(1 − s/q)

Step 7. Insert the numbers.

With s = 0.230:

- characteristic maximum: L_N = 45.4 µm
- Gumbel scale of the logarithm: s/q = 0.0558
- length not exceeded with probability 0.95: 53.6 µm
- mean longest length: 47.0 µm

Step 8. Repeat the count.

The expected number of whiskers above the mended L_N is 0.923, against the defining value 1. The remaining difference comes from using the large-N formula at N = 5000. Solving N Q(z*) = 1 numerically gives z* = 3.540 instead of z_N = 3.561, and a characteristic maximum of 45.2 µm. Likewise, the mean longest length integrated from the finite-N density N φ(z) Φ(z)^(N−1) is 46.8 µm.

SIZE OF THE ERROR

Dividing the mended maximum by the wrong one cancels the median:

    L_N(mended)/L_N(wrong) = exp[(ln 10 − 1) s₁₀ z_N] = 1.59

For the model population:

- Characteristic maximum: wrong 28.6 µm, mended 45.4 µm. The wrong value is 37.1 % too short.
- Length for probability 0.95: wrong 30.7 µm, mended 53.6 µm.
- Gumbel scale: wrong 0.0242, mended 0.0558. The wrong scale is too small by the factor ln 10.

The slip also reverses the conclusion about the gap. The wrong maximum lies below 40 µm and the mended one above it. The expected number of whiskers longer than the gap is 6.52, whereas the wrong s would give 1.04 × 10⁻⁸. This count concerns length alone; whether a whisker bridges the gap also depends on its direction.

WHY A SMALL s DOES NOT PROTECT

As s₁₀ → 0, the ratio of the two maxima tends to 1, so the wrong length moves closer to the mended one. The count used as the symptom does not improve. The wrong answer satisfies

    ln(L/1 µm) = m + s₁₀ z_N,

and its true standardised position is

    s₁₀ z_N/(s₁₀ ln 10) = z_N/ln 10

The deviation s₁₀ has cancelled. The expected number of whiskers above the wrong maximum is N Q(z_N/ln 10) = 305 for every positive s₁₀ at this N. Counting the whiskers above a proposed maximum therefore exposes the mixed bases even when the spread of lengths is small.